# Defect clusters with an equal equilibrium constant for every monomer addition: verification in Python

```python
# Result under test: if c_n = K*c_1*c_(n-1) for all n >= 2 (no largest size),
# then c_n = x**n/K with x = K*c_1 < 1, so monomers are the commonest species.
# c_n: concentration of n-defect clusters; C = sum n*c_n: defect content;
# kappa = K*C; N_s: site density; E_b: binding energy gained per addition.
# Example: self-interstitials in a silicon-like crystal. The inputs, the binding
# energy above all, are illustrative and don't represent a real implant.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import logsumexp


def root_x(kappa):
    return (1 + 2*kappa - np.sqrt(1 + 4*kappa)) / (2*kappa)


def populations(kappa, size_max=2000, changed=None):
    """K*c_n from numerical conservation; changed maps n to ln(K_n/K).
    Key 'later' changes every step from the trimer onward."""
    sizes = np.arange(1, size_max + 1)
    log_step = np.zeros(size_max)
    for size, value in (changed or {}).items():
        if size == 'later':
            log_step[2:] += value
        else:
            log_step[size - 1] += value
    log_weight = np.cumsum(log_step)

    def excess(log_y):
        return logsumexp(np.log(sizes) + log_weight + sizes*log_y) - np.log(kappa)

    log_y = brentq(excess, -40, 10, xtol=1e-14)
    return np.exp(log_weight + sizes*log_y)


# Inputs: lengths in cm, energies in eV
temp_C = 800.0
temp = temp_C + 273.15
kT = k_B*temp/q_e
dose, depth = 2e13, 200e-7
C = dose/depth
N_s, E_b, radius = 5e22, 1.2, 0.5e-7
K = np.exp(E_b/kT)/N_s
kappa = K*C
x = root_x(kappa)

# 1. Mass action from enumeration of every state of a small ring of sites,
# with energy -b (in kT) per occupied neighbour pair and low fugacity z.
ring, b, z = 14, 2.0, 1e-4
states = np.arange(2**ring)
occ = ((states[:, None] >> np.arange(ring)) & 1).astype(bool)
pairs = (occ & np.roll(occ, -1, axis=1)).sum(axis=1)
weight = z**occ.sum(axis=1) * np.exp(b*pairs)
weight /= weight.sum()
density = []
for n in (1, 2, 3, 4):
    run = ~np.roll(occ, 1, axis=1) & ~np.roll(occ, -n, axis=1)
    for j in range(n):
        run &= np.roll(occ, -j, axis=1)
    density.append((weight*run.sum(axis=1)).sum()/ring)
lattice_K = [density[n]/(density[0]*density[n-1]) for n in (1, 2, 3)]
# tolerance covers site blocking, of order z
assert np.allclose(lattice_K, np.exp(b), rtol=5e-3)

# 2. Exact canonical averages for a finite number of defects.
def canonical_counts(number):
    clusters_scale = number/kappa
    Z = np.zeros(number + 1)
    Z[0] = 1.0
    for m in range(1, number + 1):
        n = np.arange(1, m + 1)
        Z[m] = clusters_scale*np.dot(n, Z[m - n])/m
    n = np.arange(1, 9)
    return Z[number - n]/Z[number]  # mean number divided by V/K

first = np.arange(1, 9)
err_small = np.max(np.abs(canonical_counts(200)/x**first - 1))
err_large = np.max(np.abs(canonical_counts(800)/x**first - 1))
assert err_large < 0.02 and err_large < err_small  # finite-number error

# 3. Closed forms against numerical conservation sums.
for test_kappa in (0.1, 1.0, 2.5, kappa, 50.0):
    u = populations(test_kappa)
    n = np.arange(1, len(u) + 1)
    xt = root_x(test_kappa)
    assert np.allclose(u[:20], xt**n[:20], rtol=1e-8)
    assert np.argmax(u) == 0
    assert np.isclose(u[0]/u.sum(), 1 - xt)
    assert np.isclose(u[0]/(n*u).sum(), (1 - xt)**2)
    assert np.isclose((n*u).sum()/u.sum(), 1/(1 - xt))
    assert np.isclose((n*n*u).sum()/(n*u).sum(), (1 + xt)/(1 - xt))
    assert n[np.argmax(n*u)] == int(1/(1 - xt))
below, above = populations(1.9), populations(2.1)
assert below[0] > below[1:].sum() and above[0] < above[1:].sum()
assert below[0] > 2*below[1] and above[0] < 2*above[1]

u = populations(kappa)
n = np.arange(1, len(u) + 1)
conc = u/K
mean_size = (n*u).sum()/u.sum()
weighted_size = (n*n*u).sum()/(n*u).sum()
peak_size = n[np.argmax(n*u)]

# 4. Rate equations from monomers only; time unit 1/(4 pi R D C).
kin_max = 80
kin_n = np.arange(1, kin_max + 1)

def rates(t, f):
    flux = f[0]*f[:-1] - f[1:]/kappa
    change = np.zeros_like(f)
    change[:-1] -= flux
    change[1:] += flux
    change[0] -= flux.sum()
    return change

start = np.zeros(kin_max)
start[0] = 1.0
times = np.logspace(-1, np.log10(2e4), 500)
run = solve_ivp(rates, (0, times[-1]), start, method='BDF',
                t_eval=times, rtol=1e-7, atol=1e-12)
assert run.success
assert np.allclose(run.y[:8, -1]*kappa, x**first, rtol=1e-3)
size_history = (kin_n[:, None]**2*run.y).sum(axis=0)
outside = np.where(np.abs(size_history/weighted_size - 1) > 0.05)[0]
relax = times[outside[-1] + 1]
# Rough scale for surface loss: content C*depth over a monomer flux D*c_1/depth.
# Loss starts at once near an absorbing surface, and about two fifths of the
# defects are gone by the relaxation time, so this layer doesn't conserve its
# content while the sizes equilibrate. The rate equations above leave loss out.
loss = 4*np.pi*radius*C*depth**2*C/conc[0]

# 5. Size caps: x exceeds one only when kappa > N(N+1)/2.
cap_x = {}
for cap in (2, 3, 4, 5):
    capped = populations(kappa, size_max=cap)
    cap_x[cap] = capped[0]
    assert (capped[0] > 1) == (kappa > cap*(cap + 1)/2)
    assert (np.argmin(capped) == 0) == (capped[0] > 1)
cap3 = populations(kappa, size_max=3)/K

# 6. Only the tetramer is stabilised: its next step is weakened equally.
def tetramer_lead(delta):
    v = populations(kappa, changed={4: delta/kT, 5: -delta/kT})
    return np.log(v[3]/v[0])

delta_4 = brentq(tetramer_lead, 0, 1)
x_equal = brentq(lambda y: y/(1-y)**2 + 4*y - 4*y**4 - kappa, 1e-6, 0.999)
assert np.isclose(delta_4, -3*kT*np.log(x_equal), rtol=1e-7)

# 7. Straight rods: six orientations enter at the dimer step only.
rods = populations(kappa, changed={2: np.log(6)})
rod_x = rods[0]
assert np.isclose(rod_x + 6*(rod_x/(1-rod_x)**2 - rod_x), kappa)
assert np.argmax(rods) == 1
weak = populations(0.1, changed={2: np.log(6)})
assert weak[0] < 1/6 and np.argmax(weak) == 0

# 8. Binding stronger by 0.3 eV for every step after the dimer.
extra = 0.3
coop = populations(kappa, changed={'later': extra/kT})
assert np.all(np.diff(coop) < 0)
coop_share = coop[0]/(n*coop).sum()
drain_energy = kT*np.log(N_s/conc[0])

print(f"temperature = {temp_C:.0f} C = {temp:.2f} K; kT = {kT:.5f} eV")
print(f"excess dose = {dose:.1e} cm^-2; depth = {depth*1e7:.0f} nm")
print(f"defect content C = {C:.2e} cm^-3")
print(f"site density N_s = {N_s:.1e} cm^-3")
print(f"binding energy per addition = {E_b:.2f} eV")
print(f"capture radius = {radius*1e7:.2f} nm")
print(f"K = {K:.4e} cm^3; kappa = K*C = {kappa:.4f}")
print(f"ratio x = {x:.5f}")
for size in range(1, 7):
    print(f"n = {size}: c_n = {conc[size-1]:.3e} cm^-3, "
          f"defect share = {100*size*u[size-1]/kappa:.2f} %")
print(f"all clusters incl. monomers = {conc.sum():.3e} cm^-3")
print(f"monomer share of clusters = {100*u[0]/u.sum():.2f} %")
print(f"mean size = {mean_size:.3f}; defect-weighted = {weighted_size:.3f}")
print(f"size holding most defects = {peak_size}")
for other_C in (700, 900):
    other_kT = k_B*(other_C + 273.15)/q_e
    ox = root_x(C*np.exp(E_b/other_kT)/N_s)
    print(f"at {other_C} C: x = {ox:.4f}, "
          f"monomer defect share = {100*(1-ox)**2:.2f} %")
for other_E in (1.1, 1.3):
    ox = root_x(C*np.exp(other_E/kT)/N_s)
    print(f"with E_b = {other_E:.1f} eV: x = {ox:.4f}, "
          f"monomer defect share = {100*(1-ox)**2:.2f} %")
print("lattice test: K_n*N_s = " + ", ".join(f"{v:.4f}" for v in lattice_K)
      + f"; exp(b) = {np.exp(b):.4f}")
print(f"canonical test, largest error: 200 defects {100*err_small:.3f} %, "
      f"800 defects {100*err_large:.3f} %")
print(f"site fraction holding defects = {C/N_s:.1e}")
for cap in (3, 4):
    print(f"largest size {cap}: x = {cap_x[cap]:.4f}")
print("largest size 3: c_1, c_2, c_3 = "
      + ", ".join(f"{v:.3e}" for v in cap3) + " cm^-3")
print(f"extra tetramer binding for c_4 = c_1: {delta_4:.4f} eV")
print(f"x at that equality = {x_equal:.4f}")
print(f"six-orientation rods: x = {rod_x:.4f}, c_2/c_1 = {rods[1]/rods[0]:.3f}")
print(f"later steps stronger by {extra:.1f} eV: c_2/c_1 = {coop[1]/coop[0]:.4f}")
print(f"  c_3/c_2 = {coop[2]/coop[1]:.4f}, "
      f"monomer defect share = {100*coop_share:.3f} %")
print(f"condensed defect drains monomers above {drain_energy:.4f} eV per atom")
print(f"relaxation of weighted size to 5 % = {relax:.0f} capture times 1/(4 pi R D C)")
print(f"surface loss rough scale = {loss:.0f} capture times")
print(f"surface loss scale / relaxation time (content not conserved) = {loss/relax:.2f}")
print("every check passed")
```

Printed output:

```
temperature = 800 C = 1073.15 K; kT = 0.09248 eV
excess dose = 2.0e+13 cm^-2; depth = 200 nm
defect content C = 1.00e+18 cm^-3
site density N_s = 5.0e+22 cm^-3
binding energy per addition = 1.20 eV
capture radius = 0.50 nm
K = 8.6403e-18 cm^3; kappa = K*C = 8.6403
ratio x = 0.71278
n = 1: c_n = 8.250e+16 cm^-3, defect share = 8.25 %
n = 2: c_n = 5.880e+16 cm^-3, defect share = 11.76 %
n = 3: c_n = 4.191e+16 cm^-3, defect share = 12.57 %
n = 4: c_n = 2.987e+16 cm^-3, defect share = 11.95 %
n = 5: c_n = 2.129e+16 cm^-3, defect share = 10.65 %
n = 6: c_n = 1.518e+16 cm^-3, defect share = 9.11 %
all clusters incl. monomers = 2.872e+17 cm^-3
monomer share of clusters = 28.72 %
mean size = 3.482; defect-weighted = 5.963
size holding most defects = 3
at 700 C: x = 0.8399, monomer defect share = 2.56 %
at 900 C: x = 0.5581, monomer defect share = 19.52 %
with E_b = 1.1 eV: x = 0.5620, monomer defect share = 19.18 %
with E_b = 1.3 eV: x = 0.8205, monomer defect share = 3.22 %
lattice test: K_n*N_s = 7.3905, 7.3905, 7.3905; exp(b) = 7.3891
canonical test, largest error: 200 defects 0.824 %, 800 defects 0.204 %
site fraction holding defects = 2.0e-05
largest size 3: x = 1.1660
largest size 4: x = 0.9521
largest size 3: c_1, c_2, c_3 = 1.349e+17, 1.573e+17, 1.835e+17 cm^-3
extra tetramer binding for c_4 = c_1: 0.1059 eV
x at that equality = 0.6827
six-orientation rods: x = 0.4865, c_2/c_1 = 2.919
later steps stronger by 0.3 eV: c_2/c_1 = 0.0385
  c_3/c_2 = 0.9868, monomer defect share = 0.445 %
condensed defect drains monomers above 1.2313 eV per atom
relaxation of weighted size to 5 % = 270 capture times 1/(4 pi R D C)
surface loss rough scale = 3047 capture times
surface loss scale / relaxation time (content not conserved) = 11.28
every check passed
```
